Kinetic balance with a varying denominator: 6p1/2 and 6p3/2 of thallium

1. Conventions

I use atomic units, with c = 1/α = 137.036, and measure the energy E from the rest energy. One electron moves in a local central potential V(r) ≤ 0, and E > −2c². The spinor has the upper component (P/r)Ω(κ,m) and the lower component i(Q/r)Ω(−κ,m), where the spherical spinors obey (σ·r̂)Ω(κ,m) = −Ω(−κ,m). Here κ = l for j = l − 1/2 and κ = −(l+1) for j = l + 1/2, so p1/2 has κ = 1 and p3/2 has κ = −2.

With D = d/dr + κ/r and D† = −d/dr + κ/r, the radial Dirac equations are

(V − E)P + cD†Q = 0,   cDP = wQ,   w(r) = 2c² + E − V(r).   (1)

My premises make w positive. Integrals run from 0 to ∞, and I take real P and Q for which the boundary terms of partial integration vanish.

2. Where the assumption enters

The second equation gives Q = cu/w with u = DP. Kinetic balance replaces w(r) by a constant, which makes Q proportional to u. This replacement is the assumption I examine.

For P = r^(l+1) exp(−ar²), differentiation gives

u = −2a r^(l+2) exp(−ar²)   for κ = −(l+1),
u = [(2l+1) r^l − 2a r^(l+2)] exp(−ar²)   for κ = l.   (2)

In both cases D†D = −d²/dr² + l(l+1)/r², so D†DP = [2a(2l+3) − 4a²r²]P. The mean of r² with the weight P² is (2l+3)/(4a), and therefore

T = ∫u² dr / ∫P² dr = a(2l+3).   (3)

Equations (2) and (3) are properties of u and hold for any potential. The assumption enters when I identify the shape of Q with that of u. With the constant w = 2c², the squared norm of Q relative to P is T/(4c²) for both values of j.

3. Dropping the assumption

I hold a general P fixed, normalised to ∫P² dr = 1, and let Q respond. I write V_P = ∫VP² dr, and ⟨f⟩ = ∫u²f dr/T for an average weighted with u². I require T, V_P and ⟨V²⟩ to be finite. With δV = V − ⟨V⟩, Var V = ⟨δV²⟩ and W = ⟨w⟩, I have w = W − δV and the identity

1/w = 1/W + δV/W² + δV²/(W²w).   (4)

Below, ≈ means that I keep the first correction in 1/c² at fixed P and V. The bound 2c²/w ≤ 2c²/(2c² + E) lets me take c → ∞ inside the averages by dominated convergence.

The first two terms of (4) give

Q ≈ (cu/W)[1 + δV/(2c²)].   (5)

The correction reduces the magnitude of Q where the potential is deeper than its mean. Since ⟨δV⟩ = 0, it is orthogonal to u, and no change of the constant can supply it. I measure it by η, the norm of the part of Q orthogonal to u divided by the norm of the part along u:

η = [⟨1/w²⟩/⟨1/w⟩² − 1]^(1/2) ≈ √(Var V)/(2c²).   (6)

The squared norm of Q is (1 − ν)T/(4c²), where

ν = 1 − 4c⁴⟨1/w²⟩ ≈ (E − ⟨V⟩)/c².   (7)

4. The energy attached to the correction

By (1) and a partial integration, the energy expectation value of a pair (P, Q) is the zero in E of

F = V_P − E + 2c∫Qu dr − ∫wQ² dr.

F decreases with E, so the largest expectation value within a family of Q is the zero of the maximum of F over that family. For the balanced family Q = λu, the maximum lies at λ = c/W. For free Q, completing the square puts it at Q = cu/w. The balanced energy E_b and the free energy E_f thus solve

E_b = V_P + c²T/W_b,   E_f = V_P + c²T⟨1/w_f⟩,   (8)

where the subscript on w or W names the energy at which it is taken. I average (4), subtract the two equations and use W_f − W_b = E_f − E_b = ΔE:

ΔE [1 + c²T/(W_f W_b)] = c²T⟨δV²/w_f⟩/W_f².   (9)

The right side is non-negative, so balance puts the energy at or below E_f. For large c the bracket tends to 1, and

ΔE ≈ T Var V/(8c⁴) ≈ (T/2)η².   (10)

A shape error of order 1/c² therefore shifts the energy at order 1/c⁴.

If P is a sum of Gaussians and each function (2) receives its own coefficient in Q, the family still contains u. Its energy then lies between E_b and E_f, so ΔE bounds the error from the small-component basis at that P.

5. One p-type Gaussian

I now take V = −Z/r. For l = 1, T = 5a in both channels, and the Gaussian integrals over (2) give

p1/2:  ⟨1/r⟩ = (8/3)√(2a/π),   ⟨1/r²⟩ = 36a/5,
p3/2:  ⟨1/r⟩ = (16/15)√(2a/π),   ⟨1/r²⟩ = 4a/5.

Hence Var V = kZ²a, with k = 2.67 for p1/2 and k = 0.0757 for p3/2, and

η ≈ Z√(ka)/(2c²),   ΔE ≈ 5kZ²a²/(8c⁴).

At equal exponent, the leading energy correction is 35.3 times larger for p1/2, although the two functions u have the same norm. For thallium, Z = 81, the leading η reaches 1/10 at a = 804 bohr⁻² for p1/2 and at a = 2.84 × 10⁴ bohr⁻² for p3/2.

6. The 6p pair

As a model of thallium I assume one electron in the unscreened field of a point nucleus with Z = 81. The numbers that follow belong to this model, and I make no claim for the neutral atom. A single Gaussian lacks the four radial nodes of a 6p function, so for both j I take the Schrödinger function

P ∝ x² L(x/3) exp(−x/6),   x = Zr,

where L is the associated Laguerre polynomial of degree 4 and upper index 3. Its energy is −Z²/72, and the virial theorem gives T = Z²/36 and V_P = −Z²/36.

The entries marked "leading" use the right-hand forms of (6), (7) and (10), with E = −Z²/72. For those marked "unexpanded" I solve (8) and evaluate the averages in (6) and (7) at E_f. Each line gives 6p1/2 first and 6p3/2 second.

⟨1/r⟩/Z:  0.306 and 0.139
⟨1/r²⟩/Z²:  0.435 and 0.0426
η, leading:  10.2 % and 2.67 %
η, unexpanded:  6.92 % and 2.47 %
ν, leading:  10.2 % and 4.37 %
ν, unexpanded:  7.86 % and 4.04 %
ΔE, leading:  25.9 eV and 1.76 eV
ΔE, unexpanded:  14.8 eV and 1.56 eV

The leading term overestimates all three corrections, and it overestimates ΔE by a factor of 1.74 for 6p1/2 against 1.13 for 6p3/2. To trace the difference I expand P ∝ r²(1 − Zr/2 + …) at the origin, which gives

u ∝ (2 + κ)r − (3 + κ)Zr²/2 + ….

Thus u²V² tends to a non-zero constant for 6p1/2 and vanishes as r² for 6p3/2. Inside r₀ = Z/(2c²), which is 114 fm, w exceeds 4c² + E, whereas the leading term uses 2c². This region supplies 28.0 % of Var V for 6p1/2 and 0.12 % for 6p3/2.

The splitting E(6p3/2) − E(6p1/2) at this fixed P is 67.1 eV with balanced Q and 53.8 eV with free Q. For comparison, the Dirac–Coulomb levels

E = c²{[1 + (Z/c)²/(n − |κ| + γ)²]^(−1/2) − 1},   γ = √(κ² − Z²/c²),

give 91.0 eV for n = 6. A Dirac eigenstate satisfies the second equation of (8) with its own P, so the gap between the last two splittings comes from holding P at its Schrödinger form. With P held at this form, the assumption of constant w lowers the energy expectation value of 6p1/2 by 9.52 times as much as that of 6p3/2. It widens the splitting at this fixed P by 13.3 eV, which is 14.6 % of the Dirac–Coulomb value.